# Laser linewidth and the overestimate of waveguide loss from Fabry-Perot fringes: a numerical check

```python
"""
Result under test: a laser with Lorentzian spectrum (FWHM linewidth) turns the
Fabry-Perot fringe of a waveguide into an Airy fringe whose round-trip factor
rho = R exp(-alpha L) is multiplied by exp(-pi * linewidth * tau), where
tau = 2 n_g L / c. Loss read from the contrast is then too high by
2 pi n_g linewidth / c, whatever the length.
R: facet power reflectivity; alpha: power loss coefficient (1/m);
L: length (m); n_g: group index. All internal quantities are in SI units.
"""
import numpy as np
from scipy.constants import c
from scipy.optimize import brentq
from scipy.signal import lfilter

DB_CM = 10 / np.log(10) / 100          # converts 1/m to dB/cm

wavelength = 1550e-9
nu0 = c / wavelength
length = 0.02
R = 0.30
n_eff, n_g = 3.45, 3.65
alpha = 0.20 / DB_CM
linewidth = 20e6
index_slope = (n_g - n_eff) / nu0      # d n_eff / d nu


def phase(nu, L):
    """Round-trip phase from the frequency-dependent effective index."""
    return 4 * np.pi * L * nu * (n_eff + index_slope * (nu - nu0)) / c


def transmission(nu, L, loss=alpha):
    """Monochromatic transmission: explicit sum of the fields of 31 passes."""
    z = R * np.exp(-loss * L) * np.exp(1j * phase(nu, L))
    field = np.ones_like(z)
    for _ in range(30):
        field = 1 + z * field
    return (1 - R)**2 * np.exp(-loss * L) * np.abs(field)**2


def fringe_spacing(L):
    return c / (2 * n_g * L)


def scan_mean(L, loss=alpha):
    nu = nu0 + fringe_spacing(L) * np.arange(64) / 64
    return transmission(nu, L, loss).mean()


def frequency_at(fraction, L):
    """Frequency near nu0 where the phase is a whole number + fraction of 2 pi."""
    target = 2 * np.pi * (np.round(phase(nu0, L) / (2 * np.pi)) + fraction)
    d = 2 * fringe_spacing(L)
    return brentq(lambda nu: phase(nu, L) - target, nu0 - d, nu0 + d)


def averaged(centre, L, width, shape="lorentz"):
    """Transmission averaged over the laser line by direct quadrature."""
    step = width / 8
    n = int(100 * fringe_spacing(L) / step)
    offset = step * np.arange(-n, n + 1)
    if shape == "lorentz":
        w = step * width / (2 * np.pi) / (offset**2 + width**2 / 4)
    else:
        s = width / np.sqrt(8 * np.log(2))
        w = step * np.exp(-offset**2 / (2 * s**2)) / (s * np.sqrt(2 * np.pi))
    # far wings cover many whole fringes, so they see the fringe mean
    return w @ transmission(centre + offset, L) + (1 - w.sum()) * scan_mean(L)


def contrast(high, low):
    return (high - low) / (high + low)


def factor_from_contrast(K):
    return (1 - np.sqrt(1 - K**2)) / K


def loss_from_contrast(K, L, reflectivity=R):
    return np.log(reflectivity / factor_from_contrast(K)) / L


tau = 2 * n_g * length / c
rho = R * np.exp(-alpha * length)
damping = np.exp(-np.pi * linewidth * tau)
rho_eff = rho * damping
excess = 2 * np.pi * n_g * linewidth / c
nu_peak, nu_valley = frequency_at(0, length), frequency_at(0.5, length)

# With a monochromatic laser the contrast method returns the true loss
mono_max, mono_min = (transmission(np.array([f]), length)[0]
                      for f in (nu_peak, nu_valley))
K_mono = contrast(mono_max, mono_min)
assert abs(loss_from_contrast(K_mono, length) / alpha - 1) < 1e-6

# Whole fringe, averaged by quadrature, against the closed form
fractions = np.arange(16) / 16
fringe = np.array([averaged(frequency_at(f, length), length, linewidth)
                   for f in fractions])
closed = ((1 - R)**2 * np.exp(-alpha * length) / (1 - rho**2)
          * (1 - rho_eff**2)
          / (1 + rho_eff**2 - 2 * rho_eff * np.cos(2 * np.pi * fractions)))
shape_error = np.max(np.abs(fringe / closed - 1))
assert shape_error < 1e-5
# The scan mean is not changed by the linewidth
mean_true = scan_mean(length)
assert abs(fringe.mean() / mean_true - 1) < 1e-5

# Apparent loss: the group index sets the excess, the effective index does not
K_broad = contrast(fringe[0], fringe[8])
alpha_app = loss_from_contrast(K_broad, length)
assert abs((alpha_app - alpha) / excess - 1) < 1e-3
assert abs((alpha_app - alpha) / (excess * n_eff / n_g) - 1) > 0.04

# Length series, Lorentzian and Gaussian lines of equal FWHM
lengths = np.array([0.01, 0.02, 0.04])
factors, gauss_excess = [], []
for L in lengths:
    top, bottom = frequency_at(0, L), frequency_at(0.5, L)
    factors.append(factor_from_contrast(contrast(
        averaged(top, L, linewidth), averaged(bottom, L, linewidth))))
    K_gauss = contrast(averaged(top, L, linewidth, "gauss"),
                       averaged(bottom, L, linewidth, "gauss"))
    gauss_excess.append(loss_from_contrast(K_gauss, L) - alpha)
factors, gauss_excess = np.array(factors), np.array(gauss_excess)
series_loss = np.log(R / factors) / lengths
slope, intercept = np.polyfit(lengths, np.log(factors), 1)
assert abs((-slope - alpha) / excess - 1) < 1e-3
assert abs(np.exp(intercept) / R - 1) < 1e-4
assert np.all(gauss_excess > 0) and np.all(gauss_excess < 0.1 * excess)
assert np.all(np.diff(gauss_excess) > 0)

# Time picture: random-walk laser phase, one sample per round trip.
# Tolerance is statistical: two million correlated samples.
width_delay = 0.1
rng = np.random.default_rng(7)
walk = np.cumsum(rng.normal(0, np.sqrt(2 * np.pi * width_delay), 2_000_000))
laser = np.exp(1j * walk)
powers = [np.mean(np.abs(lfilter([1.0], [1.0, -sign * rho], laser))**2)
          for sign in (1, -1)]
damping_mc = factor_from_contrast(contrast(*powers)) / rho
damping_law = np.exp(-np.pi * width_delay)
assert abs(damping_mc / damping_law - 1) < 0.01

# Sizes of neglected effects
dR = 0.01
facet_error = np.log((R + dR) / R) / length
scan_step = 1e-12
half_step = 0.5 * scan_step * c / wavelength**2
missed = [transmission(np.array([f + half_step]), length)[0]
          for f in (nu_peak, nu_valley)]
step_error = loss_from_contrast(contrast(*missed), length) - alpha
background = 0.01
background_error = loss_from_contrast(K_mono / (1 + background), length) - alpha
fsr = fringe_spacing(length)
curvature_phase = abs(phase(nu0 + fsr, length) + phase(nu0 - fsr, length)
                      - 2 * phase(nu0, length)) / 2
dn_dT = 1.8e-4                          # rough value for silicon, 1/K
kelvin_per_fringe = wavelength / (2 * length * dn_dT)
tpa, power, area = 7e-12, 1e-3, 5e-12   # rough: m/W, W, m^2
tpa_loss = tpa * power / area

print(f"wavelength {wavelength*1e9:.0f} nm, length {length*100:.1f} cm")
print(f"facet reflectivity {R:.2f}")
print(f"effective index {n_eff:.2f}, group index {n_g:.2f}")
print(f"laser linewidth FWHM {linewidth/1e6:.0f} MHz")
print(f"true loss {alpha*DB_CM:.4f} dB/cm = {alpha/100:.5f} 1/cm")
print(f"round-trip delay {tau*1e9:.4f} ns")
print(f"fringe spacing {fsr/1e9:.3f} GHz = {fsr*wavelength**2/c*1e12:.2f} pm")
print(f"pi*linewidth*delay {np.pi*linewidth*tau:.5f}")
print(f"damping factor {damping:.5f}")
print(f"round-trip factor: true {rho:.5f}, effective {rho_eff:.5f}")
print(f"effective factor from quadrature {factor_from_contrast(K_broad):.5f}")
print(f"monochromatic T max {mono_max:.5f}, min {mono_min:.5f}")
print(f"line-averaged T max {fringe[0]:.5f}, min {fringe[8]:.5f}")
print(f"contrast: monochromatic {K_mono:.5f}, averaged {K_broad:.5f}")
print(f"largest relative fringe-shape error {shape_error:.1e}")
print(f"scan mean T: monochromatic {mean_true:.5f}, averaged {fringe.mean():.5f}")
print(f"scan mean T if excess were real loss {scan_mean(length, alpha_app):.5f}")
print(f"apparent loss (quadrature) {alpha_app*DB_CM:.4f} dB/cm")
print(f"excess loss (formula) {excess*DB_CM:.4f} dB/cm = {excess/100:.5f} 1/cm")
print(f"overestimate {100*(alpha_app/alpha-1):.1f} % of true loss")
print(f"corrected loss {(alpha_app-excess)*DB_CM:.4f} dB/cm")
for L, a, g in zip(lengths, series_loss, gauss_excess):
    print(f"L {L*100:.0f} cm: apparent {a*DB_CM:.4f} dB/cm, "
          f"Gaussian-line excess {g*DB_CM:.5f} dB/cm")
print(f"length series: loss {-slope*DB_CM:.4f} dB/cm, R {np.exp(intercept):.4f}")
for width in (0.1e6, 1e6, 10e6, 100e6):
    print(f"linewidth {width/1e6:.1f} MHz: excess "
          f"{2*np.pi*n_g*width/c*DB_CM:.5f} dB/cm")
limit = 0.01 / DB_CM * c / (2 * np.pi * n_g)
print(f"linewidth giving 0.01 dB/cm excess {limit/1e6:.2f} MHz")
print(f"random-phase run, linewidth*delay {width_delay:.2f}:")
print(f"  damping simulated {damping_mc:.4f}, law {damping_law:.4f}")
print("neglected effects:")
print(f"  true R higher by {dR:.2f}: loss changes by {facet_error*DB_CM:.4f} dB/cm")
print(f"  scan step {scan_step*1e12:.0f} pm, upper bound: {step_error*DB_CM:.4f} dB/cm")
print(f"  background {background*100:.0f} % of mid-level: "
      f"{background_error*DB_CM:.4f} dB/cm")
print(f"  dispersion phase one fringe away {curvature_phase:.1e} rad")
print(f"  temperature change per fringe {kelvin_per_fringe:.3f} K")
print(f"  two-photon loss at {power*1e3:.0f} mW in guide {tpa_loss*DB_CM:.1e} dB/cm")
print("all good")
```

Running it gives:

```
wavelength 1550 nm, length 2.0 cm
facet reflectivity 0.30
effective index 3.45, group index 3.65
laser linewidth FWHM 20 MHz
true loss 0.2000 dB/cm = 0.04605 1/cm
round-trip delay 0.4870 ns
fringe spacing 2.053 GHz = 16.46 pm
pi*linewidth*delay 0.03060
damping factor 0.96986
round-trip factor: true 0.27360, effective 0.26536
effective factor from quadrature 0.26536
monochromatic T max 0.84693, min 0.27550
line-averaged T max 0.83200, min 0.28045
contrast: monochromatic 0.50910, averaged 0.49580
largest relative fringe-shape error 1.1e-08
scan mean T: monochromatic 0.48305, averaged 0.48305
scan mean T if excess were real loss 0.46625
apparent loss (quadrature) 0.2664 dB/cm
excess loss (formula) 0.0664 dB/cm = 0.01530 1/cm
overestimate 33.2 % of true loss
corrected loss 0.2000 dB/cm
L 1 cm: apparent 0.2664 dB/cm, Gaussian-line excess 0.00043 dB/cm
L 2 cm: apparent 0.2664 dB/cm, Gaussian-line excess 0.00085 dB/cm
L 4 cm: apparent 0.2664 dB/cm, Gaussian-line excess 0.00166 dB/cm
length series: loss 0.2664 dB/cm, R 0.3000
linewidth 0.1 MHz: excess 0.00033 dB/cm
linewidth 1.0 MHz: excess 0.00332 dB/cm
linewidth 10.0 MHz: excess 0.03322 dB/cm
linewidth 100.0 MHz: excess 0.33223 dB/cm
linewidth giving 0.01 dB/cm excess 3.01 MHz
random-phase run, linewidth*delay 0.10:
  damping simulated 0.7306, law 0.7304
neglected effects:
  true R higher by 0.01: loss changes by 0.0712 dB/cm
  scan step 1 pm, upper bound: 0.0461 dB/cm
  background 1 % of mid-level: 0.0251 dB/cm
  dispersion phase one fringe away 3.7e-06 rad
  temperature change per fringe 0.215 K
  two-photon loss at 1 mW in guide 6.1e-05 dB/cm
all good
```
